# Polar-phonon energy loss and the runaway field of GaAs electrons: test program

```python
"""Polar-phonon energy loss per unit path and the runaway field, T = 0.

Result under test: an electron of energy E = x*w in a parabolic band loses
    S = F0 * arccosh(sqrt(x)) / x,     F0 = m * w * D,
per unit path to Froehlich phonons of energy w. With x = cosh(u)^2 the only
maximum lies at 2 u tanh(u) = 1; the critical field is Fc = F0 u/cosh(u)^2.
Symbols (Hartree atomic units): m band mass, w phonon energy,
D = 1/eps_inf - 1/eps_static, alpha Froehlich coupling constant.
Material parameters are rough typical values for GaAs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
FIELD_KV_CM = sc.physical_constants["atomic unit of electric field"][0] / 1e5

# Inputs
mass = 0.067
phonon_mev = 36.0
eps_inf, eps_static = 10.9, 12.9
temperature = 300.0
nonparabolicity_per_ev = 0.61
valley_ev = 0.29
gap_ev = 1.42
density_cm3 = 1e15

w = phonon_mev / 1000 / HARTREE_EV
D = 1 / eps_inf - 1 / eps_static
k_unit = np.sqrt(2 * mass * w)
alpha = D * np.sqrt(mass / (2 * w))
F0 = mass * w * D


def loss_shape(x):
    """Energy loss per unit path divided by F0."""
    return np.arccosh(np.sqrt(x)) / x if x > 1 else 0.0


u_max = brentq(lambda u: 2 * u * np.tanh(u) - 1, 0.1, 3)
x_max = np.cosh(u_max) ** 2
g_max = u_max / x_max
Fc = F0 * g_max

# Coupling: phonon-mediated energy of two static charges on one mode,
# by diagonalization, against the change of screened Coulomb energy.
q_test = 0.7 * k_unit
volume = 2 * np.pi * D / (q_test**2 * w * 0.4**2)
matrix_element = np.sqrt(2 * np.pi * w * D / (q_test**2 * volume))
levels = np.arange(60)
ladder = np.diag(np.sqrt(levels[1:]), 1)


def mode_ground_energy(charge):
    h = w * np.diag(levels) + charge * matrix_element * (ladder + ladder.T)
    return np.linalg.eigvalsh(h)[0]


pair_energy = (mode_ground_energy(2) - 2 * mode_ground_energy(1)
               + mode_ground_energy(0))
screening_change = 4 * np.pi / (q_test**2 * volume) * (1/eps_static - 1/eps_inf)
assert abs(pair_energy / screening_change - 1) < 1e-8

# Golden rule with a narrow Gaussian for the energy delta function.
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(200)


def golden_rule(x, change=-1):
    """Rate and forward momentum loss rate; change = -1 emits, +1 absorbs."""
    width = 0.01
    xf = np.linspace(x + change - 8 * width, x + change + 8 * width, 321)
    gauss = np.exp(-0.5 * ((xf - x - change) / width) ** 2)
    gauss /= width * np.sqrt(2 * np.pi)
    k, kf = k_unit * np.sqrt(x), k_unit * np.sqrt(xf)[:, None]
    q2 = k**2 + kf**2 - 2 * k * kf * cos_nodes
    prefactor = w * D * mass * gauss * kf[:, 0]
    step = xf[1] - xf[0]
    rate = np.sum(prefactor * ((1 / q2) @ cos_weights)) * step
    lost = (k - kf * cos_nodes) / q2
    return rate, np.sum(prefactor * (lost @ cos_weights)) * step


worst = 0.0
for x in (1.2, 1.7, 4.0, 10.0):
    u = np.arccosh(np.sqrt(x))
    rate, friction = golden_rule(x)
    speed = k_unit * np.sqrt(x) / mass
    absorption = golden_rule(x, +1)[0]
    pairs = ((rate, 2 * alpha * w * u / np.sqrt(x)),
             (w * rate / speed, F0 * loss_shape(x)),
             (friction, F0 * (u / x + np.tanh(u))),
             (absorption, 2 * alpha * w * np.arcsinh(np.sqrt(x)) / np.sqrt(x)))
    for direct, formula in pairs:
        worst = max(worst, abs(direct / formula - 1))
# The Gaussian width gives an error of a few parts in ten thousand.
assert worst < 1e-3


def direct_loss(x):
    return w * golden_rule(x)[0] * mass / (k_unit * np.sqrt(x))


direct_max = minimize_scalar(lambda x: -direct_loss(x) / F0,
                             bounds=(1.2, 5), method="bounded")
assert abs(direct_max.x - x_max) < 0.01
assert abs(-direct_max.fun / g_max - 1) < 1e-3
scan = np.array([direct_loss(x) for x in np.geomspace(1.12, 12, 60)])
assert np.sum(np.diff(np.sign(np.diff(scan))) != 0) == 1

# Critical field once more, in SI units
field_si = (sc.e * mass * sc.m_e * (phonon_mev / 1000 * sc.e / sc.hbar)
            / (4 * np.pi * sc.epsilon_0 * sc.hbar) * D * g_max)
assert abs(field_si / 1e5 / (Fc * FIELD_KV_CM) - 1) < 1e-6

# Balance energies at half the critical field and their stability
half = 0.5 * g_max
x_low = brentq(lambda x: loss_shape(x) - half, 1, x_max)
x_high = brentq(lambda x: loss_shape(x) - half, x_max, 100)


def travel(x_start):
    run = solve_ivp(lambda s, y: [half - loss_shape(y[0])], (0, 600),
                    [x_start], rtol=1e-7, atol=1e-9)
    return run.y[0, -1]


assert abs(travel(0.98 * x_high) - x_low) < 1e-3
assert travel(1.02 * x_high) > 2 * x_high

# Neglected effects
kT = sc.k * temperature / sc.e / HARTREE_EV
occupation = 1 / np.expm1(w / kT)


def warm_loss(x):
    gain = occupation * np.arcsinh(np.sqrt(x)) / x
    return (occupation + 1) * loss_shape(x) - gain


warm = minimize_scalar(lambda x: -warm_loss(x), bounds=(1.05, 10),
                       method="bounded")
bend = nonparabolicity_per_ev * phonon_mev / 1000


def bent_loss(x):
    k, kf = np.sqrt(x * (1 + bend * x)), np.sqrt((x - 1) * (1 + bend * (x - 1)))
    masses = (1 + 2 * bend * x) * (1 + 2 * bend * (x - 1))
    return masses * np.log((k + kf) / (k - kf)) / (2 * k**2)


bent = minimize_scalar(lambda x: -bent_loss(x), bounds=(1.05, 5),
                       method="bounded")
x_valley = valley_ev * 1000 / phonon_mev
length_nm = w / F0 * BOHR_NM
climb = quad(lambda x: 1 / (1.5 * g_max - loss_shape(x)), 0, x_valley,
             points=[1, x_max], limit=200)[0] * length_nm
broadening = 2 * alpha * u_max / np.sqrt(x_max)
density = density_cm3 * (BOHR_NM * 1e-7) ** 3
plasma_mev = np.sqrt(4*np.pi*density / (eps_inf*mass)) * HARTREE_EV * 1000
fermi_mev = (3*np.pi**2*density) ** (2/3) / (2*mass) * HARTREE_EV * 1000

# Simulation in three dimensions: wave number in units of k_unit,
# time in units of 1/(alpha*w); only the field ratio F/F0 enters.
rng = np.random.default_rng(7)
multiples = np.array([0.5, 1.0, 1.5, 3.0])
n_each, dt, n_steps = 1000, 0.025, 4000
force = np.repeat(multiples * g_max, n_each)
kz, kp = np.zeros(force.size), np.zeros(force.size)
early, late = np.zeros(4), np.zeros(4)
forward, total = np.zeros(4), np.zeros(4)
window = 400
for step in range(n_steps):
    kz += force * dt
    kk = np.sqrt(kz**2 + kp**2)
    safe = np.maximum(kk, 1.0)
    hit = np.nonzero(rng.random(kk.size) < 2*np.arccosh(safe)/safe*dt)[0]
    if hit.size:
        k = kk[hit]
        kf = np.sqrt(k**2 - 1)
        q = (k - kf) * ((k + kf) / (k - kf)) ** rng.random(hit.size)
        c = np.clip((k**2 + kf**2 - q**2) / (2 * k * kf), -1, 1)
        mu = np.clip(kz[hit] / k, -1, 1)
        turn = np.cos(2 * np.pi * rng.random(hit.size))
        mu = np.clip(mu*c + np.sqrt((1 - mu**2)*(1 - c**2))*turn, -1, 1)
        kz[hit], kp[hit] = kf * mu, kf * np.sqrt(1 - mu**2)
    in_early = n_steps // 2 - window <= step < n_steps // 2
    in_late = step >= n_steps - window
    if in_early or in_late:
        energy = (kz**2 + kp**2).reshape(4, n_each)
        if in_early:
            early += energy.mean(axis=1) / window
        else:
            late += energy.mean(axis=1) / window
            forward += kz.reshape(4, n_each).mean(axis=1)
            total += np.sqrt(energy).mean(axis=1)
above = ((kz**2 + kp**2).reshape(4, n_each) > x_valley).mean(axis=1)
assert late[0] / early[0] < 1.2
assert late[3] / early[3] > 2
time_ps = sc.physical_constants["atomic unit of time"][0] * 1e12 / (alpha * w)

print(f"band mass: {mass} electron masses")
print(f"phonon energy: {phonon_mev:.1f} meV")
print(f"eps_inf, eps_static: {eps_inf}, {eps_static}")
print(f"D = 1/eps_inf - 1/eps_static: {D:.6f}")
print(f"Froehlich constant alpha: {alpha:.4f}")
print(f"field scale F0/e: {F0 * FIELD_KV_CM:.3f} kV/cm")
print(f"u at maximum: {u_max:.5f}")
print(f"x = E/phonon energy at maximum: {x_max:.5f}")
print(f"maximum of S/F0: {g_max:.5f}")
print(f"electron energy at maximum: {x_max * phonon_mev:.2f} meV")
print(f"critical field Fc: {Fc * FIELD_KV_CM:.3f} kV/cm")
print(f"critical field Fc: {Fc:.4e} atomic units")
print(f"mean path per phonon at maximum: {w / Fc * BOHR_NM:.1f} nm")
print(f"golden rule check, largest relative error: {worst:.1e}")
print(f"direct maximum: x = {-0.0 + direct_max.x:.4f}, "
      f"S/F0 = {-direct_max.fun:.5f}")
print(f"stable balance energy at Fc/2: {x_low * phonon_mev:.2f} meV")
print(f"unstable balance energy at Fc/2: {x_high * phonon_mev:.1f} meV")
print(f"forward momentum loss at maximum, as a field: "
      f"{F0 * (g_max + np.tanh(u_max)) * FIELD_KV_CM:.2f} kV/cm")
print(f"phonon occupation at {temperature:.0f} K: {occupation:.4f}")
print(f"peak net loss at {temperature:.0f} K, as a field: "
      f"{-warm.fun * F0 * FIELD_KV_CM:.3f} kV/cm")
print(f"its electron energy: {warm.x * phonon_mev:.1f} meV")
print(f"nonparabolicity: {nonparabolicity_per_ev} per eV")
print(f"peak loss with nonparabolicity, without band-state overlap, as a field: "
      f"{-bent.fun * F0 * FIELD_KV_CM:.3f} kV/cm")
print(f"L-valley energy: {valley_ev} eV")
print(f"S at L-valley energy, as a field: "
      f"{loss_shape(x_valley) * F0 * FIELD_KV_CM:.3f} kV/cm")
print(f"forward path from rest to L-valley energy at 1.5 Fc: {climb:.0f} nm")
print(f"band gap: {gap_ev} eV")
print(f"least path to gain the gap energy at Fc: "
      f"{gap_ev / HARTREE_EV / Fc * BOHR_NM / 1000:.2f} um")
print(f"hbar/tau over phonon energy at maximum: {broadening:.4f}")
print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"plasma energy: {plasma_mev:.2f} meV")
print(f"Fermi energy at T = 0: {fermi_mev:.3f} meV")
print(f"simulation: {n_each} electrons per field, "
      f"{n_steps * dt * time_ps:.1f} ps")
print(f"averages over the {window * dt * time_ps:.2f} ps before half time "
      "and before the end")
for i, multiple in enumerate(multiples):
    print(f"F = {multiple:.1f} Fc ({multiple * Fc * FIELD_KV_CM:.2f} kV/cm): "
          f"mean energy {early[i] * phonon_mev:.1f} then "
          f"{late[i] * phonon_mev:.1f} meV")
    print(f"   mean forward speed / mean speed {forward[i] / total[i]:.3f}, "
          f"fraction above L energy {above[i]:.3f}")
print("finished without a failed check")
```

Printed output:

```
band mass: 0.067 electron masses
phonon energy: 36.0 meV
eps_inf, eps_static: 10.9, 12.9
D = 1/eps_inf - 1/eps_static: 0.014224
Froehlich constant alpha: 0.0716
field scale F0/e: 6.483 kV/cm
u at maximum: 0.77170
x = E/phonon energy at maximum: 1.72354
maximum of S/F0: 0.44774
electron energy at maximum: 62.05 meV
critical field Fc: 2.903 kV/cm
critical field Fc: 5.6451e-07 atomic units
mean path per phonon at maximum: 124.0 nm
golden rule check, largest relative error: 4.0e-04
direct maximum: x = 1.7236, S/F0 = 0.44775
stable balance energy at Fc/2: 38.05 meV
unstable balance energy at Fc/2: 266.8 meV
forward momentum loss at maximum, as a field: 7.10 kV/cm
phonon occupation at 300 K: 0.3306
peak net loss at 300 K, as a field: 2.573 kV/cm
its electron energy: 72.7 meV
nonparabolicity: 0.61 per eV
peak loss with nonparabolicity, without band-state overlap, as a field: 3.067 kV/cm
L-valley energy: 0.29 eV
S at L-valley energy, as a field: 1.371 kV/cm
forward path from rest to L-valley energy at 1.5 Fc: 1241 nm
band gap: 1.42 eV
least path to gain the gap energy at Fc: 4.89 um
hbar/tau over phonon energy at maximum: 0.0841
electron density: 1.0e+15 cm^-3
plasma energy: 1.37 meV
Fermi energy at T = 0: 0.544 meV
simulation: 1000 electrons per field, 25.5 ps
averages over the 2.55 ps before half time and before the end
F = 0.5 Fc (1.45 kV/cm): mean energy 29.4 then 29.8 meV
   mean forward speed / mean speed 0.722, fraction above L energy 0.000
F = 1.0 Fc (2.90 kV/cm): mean energy 390.6 then 1898.6 meV
   mean forward speed / mean speed 0.527, fraction above L energy 0.343
F = 1.5 Fc (4.35 kV/cm): mean energy 5273.9 then 28196.5 meV
   mean forward speed / mean speed 0.562, fraction above L energy 0.972
F = 3.0 Fc (8.71 kV/cm): mean energy 62671.0 then 279201.5 meV
   mean forward speed / mean speed 0.725, fraction above L energy 1.000
finished without a failed check
```
